**Built-in potential error from a heavily doped surface layer**

A metal contacts a semiconductor with donor density $N_1$ for $0<x<a$ and $N$ beyond. When the depletion edge lies well beyond $a$, the thermally corrected intercept of $1/C^2$ against reverse bias is in error by $-q(N_1-N)a^2/(2\varepsilon)$, where $C$ is capacitance per area, $q$ the elementary charge and $\varepsilon$ the permittivity. The program solves the nonlinear Poisson equation with electrons included, obtains $C$ from differences of surface charge and band bending, and fits the line. It asserts the predicted error for no layer, four layer thicknesses, an exponential profile, a temperature of 400 K and a 100 nm layer. It also asserts that the slope returns $N$ for the four thicknesses, that the zero-bias point lies on the line, and that the line fails under a forward bias of 0.36 V. For $N=10^{16}\ \mathrm{cm^{-3}}$, $N_1=2\times10^{17}\ \mathrm{cm^{-3}}$, $a=30$ nm and relative permittivity 12, the output shows an error of $-0.129$ V, so a true built-in potential of 0.543 V appears as 0.414 V. Further printed lines give rough sizes for image-force lowering, impact ionization and other effects outside the model. The printed tunnelling figures hold for a barrier doped $N_1$ up to its depletion edge. Here the edge lies in the bulk, so they do not give the size of tunnelling in this contact.

## Program and output

```python
# Result under test: a metal on an n-type semiconductor with donor density N1
# for 0 < x < a and N beyond. The line 1/C^2 against reverse bias, taken with
# the depletion edge well beyond a, gives a built-in potential in error by
#     -delta,   delta = q (N1 - N) a^2 / (2 eps),
# after the usual thermal correction kT/q has been added to its intercept.
# phi(x): upward band bending (V), zero in the bulk; psi = phi(0) = Vbi + VR.
# Lengths in nm, potentials in V, densities in cm^-3 unless a name says otherwise.
# The test side solves the nonlinear Poisson equation, electrons included.
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import newton

q, kB, hbar, m0 = const.e, const.k, const.hbar, const.m_e
eps_r = 12.0
eps = eps_r * const.epsilon_0                 # F/m
N, N1, a = 1e16, 2e17, 30.0
barrier, T = 0.75, 300.0
Nc300, Nv300, gap = 3e19, 2e19, 1.12          # rough silicon-like values
kappa = q * 1e6 / eps * 1e-18                 # V/nm^2 per cm^-3


def thermal(temp):
    return kB * temp / q


def bulk_offset(temp):
    """Conduction band edge minus Fermi level in the bulk, in V."""
    return thermal(temp) * math.log(Nc300 * (temp / 300.0) ** 1.5 / N)


def debye(temp):
    return math.sqrt(thermal(temp) / (kappa * N))


def integrate_to_metal(start, edge, inner, outer, temp):
    """Poisson equation from deep bulk to x = 0; returns psi and surface field."""
    vt = thermal(temp)
    phi = 1e-6 * vt
    state = [phi, -phi / debye(temp)]
    pieces = [(start, edge, outer)]
    if edge > 0:
        pieces.append((edge, 0.0, inner))
    for x_from, x_to, donors in pieces:
        def rhs(x, y, donors=donors):
            return [y[1], kappa * (donors(x) - N * math.exp(-y[0] / vt))]
        sol = solve_ivp(rhs, (x_from, x_to), state, method="DOP853",
                        rtol=1e-10, atol=1e-14)
        assert sol.success
        state = sol.y[:, -1]
    return state[0], -state[1]


def simulate(VR, edge, inner, outer, temp):
    """Returns actual reverse bias, eps/C in nm, surface field in V/nm."""
    vbi = barrier - bulk_offset(temp)
    target = vbi + VR
    guess = math.sqrt(2 * target / (kappa * N)) + 15 * debye(temp)

    def miss(start):
        return integrate_to_metal(start, edge, inner, outer, temp)[0] - target
    start = newton(miss, guess, x1=guess - 10.0, tol=1e-5)
    psi, field = integrate_to_metal(start, edge, inner, outer, temp)
    psi_p, field_p = integrate_to_metal(start + 1, edge, inner, outer, temp)
    psi_m, field_m = integrate_to_metal(start - 1, edge, inner, outer, temp)
    return psi - vbi, (psi_p - psi_m) / (field_p - field_m), field


def uniform(x):
    return N


def heavy(x):
    return N1


def fitted_line(edge, inner=heavy, outer=uniform, temp=T, biases=(1, 2, 3, 4)):
    """Fit (eps/C)^2 against VR; returns intercept V0, density, error, data."""
    data = np.array([simulate(v, edge, inner, outer, temp) for v in biases])
    slope, offset = np.polyfit(data[:, 0], data[:, 1] ** 2, 1)
    V0 = offset / slope
    error = V0 + thermal(temp) - (barrier - bulk_offset(temp))
    return V0, 2 / (kappa * slope), error, data


def delta(thickness):
    return kappa * (N1 - N) * thickness ** 2 / 2


VT, Vn = thermal(T), bulk_offset(T)
Vbi = barrier - Vn
tol = 5e-5   # V; covers integration noise amplified by differencing and fitting

# No layer: the thermally corrected intercept must be right.
control = fitted_line(0.0)
assert abs(control[2]) < tol

# Several layer thicknesses: displaced intercept, unchanged slope.
thicknesses = (10.0, 20.0, 30.0, 40.0)
fits = {t: fitted_line(t) for t in thicknesses}
for t in thicknesses:
    assert abs(fits[t][2] + delta(t)) < tol
    assert abs(fits[t][1] / N - 1) < 1e-4
V0, N_fit, error, data = fits[a]

# Shallow exponential excess: the first moment of the profile sets the error.
decay = a / math.sqrt(2)
graded = fitted_line(0.0, outer=lambda x: N + (N1 - N) * math.exp(-x / decay))
moment = quad(lambda x: x * (N1 - N) * math.exp(-x / decay), 0, 40 * decay)[0]
assert abs(graded[2] + kappa * moment) < tol

# Higher temperature: the error must not change.
hot = fitted_line(a, temp=400.0)
assert abs(hot[2] + delta(a)) < tol

# Thick layer, measured beyond its depletion: negative apparent potential.
thick = 100.0
thick_fit = fitted_line(thick, biases=(2, 3, 4, 5))
assert abs(thick_fit[2] + delta(thick)) < tol
assert thick_fit[0] + VT < 0 < Vbi


def edge_position(VR):
    return math.sqrt(2 * (Vbi + VR - VT - delta(a)) / (kappa * N))


def surface_field(VR):
    return kappa * (N * edge_position(VR) + (N1 - N) * a)


# Zero bias still lies on the line; near the layer edge the line fails.
zero = simulate(0.0, a, heavy, uniform, T)
zero_dev = zero[1] ** 2 / edge_position(zero[0]) ** 2 - 1
assert abs(zero_dev) < 1e-3
forward = simulate(-0.36, a, heavy, uniform, T)
forward_dev = forward[1] ** 2 / edge_position(forward[0]) ** 2 - 1
assert abs(forward_dev) > 0.1
for VR, width, field in data:
    assert abs(field / surface_field(VR) - 1) < 1e-4
    assert abs(width / edge_position(VR) - 1) < 1e-4
threshold = VT + kappa * N1 * a ** 2 / 2 - Vbi


# Rough sizes of neglected effects. The tunnelling figures are for a barrier with
# the layer's doping up to its depletion edge, so they do not size this contact.
def image_lowering(field_nm):
    return math.sqrt(q * field_nm * 1e9 / (4 * math.pi * eps))


def tunnelling_energy(mass):
    return hbar / 2 * math.sqrt(N1 * 1e6 / (mass * m0 * eps))   # eV


field_no_layer = math.sqrt(2 * kappa * N * (Vbi - VT))
w4 = edge_position(4.0)
alpha0, field0 = 7e5, 1.2e6                   # 1/cm and V/cm, rough


def ionization(x):
    field = kappa * (N * (w4 - x) + (N1 - N) * max(a - x, 0.0)) * 1e7
    return alpha0 * math.exp(-field0 / field) * 1e-7


ion_integral = quad(ionization, 0, a)[0] + quad(ionization, a, 0.99 * w4)[0]
degeneracy = VT * N / (2 ** 1.5 * Nc300)
donor_depth = 0.045                            # eV, rough
b = 2 * N / Nc300 * math.exp(donor_depth / VT)
ionized = (math.sqrt(1 + 4 * b) - 1) / (2 * b)
holes = Nv300 * math.exp(-(gap - barrier) / VT)
dose = (N1 - N) * a * 1e-7                     # cm^-2
count = dose * (edge_position(0.0) * 1e-7) ** 2


def cap(width):
    return eps / (width * 1e-9) * 1e5          # nF/cm^2


print(f"Relative permittivity: {eps_r:.1f}; temperature: {T:.0f} K")
print(f"Bulk donors N: {N:.1e} cm^-3; layer donors N1: {N1:.1e} cm^-3")
print(f"Layer thickness a: {a:.0f} nm; true barrier: {barrier:.3f} eV")
print(f"Conduction-band density of states (rough): {Nc300:.1e} cm^-3")
print(f"Thermal voltage kT/q: {VT:.5f} V")
print(f"Bulk band edge above Fermi level: {Vn:.4f} eV")
print(f"True built-in potential: {Vbi:.4f} V")
print(f"Bulk Debye length: {debye(T):.1f} nm")
print(f"Excess donor dose: {dose:.2e} cm^-2")
print(f"delta from formula: {delta(a):.5f} V")
print("Poisson solution: bias (V), C (nF/cm^2), 1/C^2 (cm^4/nF^2), eps/C (nm)")
for VR, width, field in [zero] + list(data):
    print(f"  {VR:.2f}  {cap(width):.3f}  {cap(width)**-2:.4e}  {width:.2f}")
print(f"Fitted intercept V0: {V0:.5f} V")
print(f"Donor density from slope: {N_fit:.5e} cm^-3")
print(f"Apparent built-in potential V0 + kT/q: {V0 + VT:.4f} V")
print(f"Apparent barrier: {V0 + VT + Vn:.4f} eV")
print(f"Error of built-in potential, Poisson solution: {error:.5f} V")
print(f"Relative error of built-in potential: {100 * error / Vbi:.1f} %")
print(f"Error without layer (control): {control[2]:.1e} V")
print("Thickness (nm), error from Poisson (V), error from formula (V)")
for t in thicknesses:
    print(f"  {t:.0f}  {fits[t][2]:.5f}  {-delta(t):.5f}")
print(f"Exponential layer, decay length {decay:.2f} nm: error {graded[2]:.5f} V")
print(f"Error at 400 K: {hot[2]:.5f} V")
print(f"Layer of {thick:.0f} nm, fit 2 to 5 V: error {thick_fit[2]:.4f} V")
print(f"  its apparent built-in potential: {thick_fit[0] + VT:.4f} V")
print(f"Nominal bias at which edge passes the {a:.0f} nm layer: {threshold:.3f} V")
print(f"Deviation of 1/C^2 from line at 0 V: {100 * zero_dev:.4f} %")
print(f"Deviation at {forward[0]:.2f} V (forward): {100 * forward_dev:.0f} %")
print(f"Surface field at 0 V: {surface_field(0) * 10:.3f} MV/cm")
print(f"Surface field at 4 V: {surface_field(4) * 10:.3f} MV/cm")
print(f"Image lowering at 0 V, with layer: {1e3*image_lowering(surface_field(0)):.1f} meV")
print(f"Image lowering at 0 V, no layer: {1e3*image_lowering(field_no_layer):.1f} meV")
for mass in (0.2, 1.0):
    E00 = tunnelling_energy(mass)
    rise = E00 / VT / math.tanh(E00 / VT) - 1
    print(f"Tunnelling energy E00 if layer doping filled the barrier, mass {mass} m_e: {1e3*E00:.2f} meV; "
          f"E0/kT - 1: {100*rise:.2f} %")
print(f"Impact-ionization integral at 4 V (rough): {ion_integral:.1e}")
print(f"Degeneracy shift of bulk Fermi level: {1e3 * degeneracy:.4f} meV")
print(f"Ionized donor fraction in bulk (rough): {ionized:.4f}")
print(f"Fermi-level shift from it: {-1e3 * VT * math.log(ionized):.3f} meV")
print(f"Interface holes over layer donors (rough): {holes / N1:.1e}")
print(f"Excess donors in a square of side w(0 V): {count:.0f}")
print(f"Spread of delta on that scale from excess-donor number alone: {1e3*delta(a)/math.sqrt(count):.1f} mV")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Relative permittivity: 12.0; temperature: 300 K
Bulk donors N: 1.0e+16 cm^-3; layer donors N1: 2.0e+17 cm^-3
Layer thickness a: 30 nm; true barrier: 0.750 eV
Conduction-band density of states (rough): 3.0e+19 cm^-3
Thermal voltage kT/q: 0.02585 V
Bulk band edge above Fermi level: 0.2070 eV
True built-in potential: 0.5430 V
Bulk Debye length: 41.4 nm
Excess donor dose: 5.70e+11 cm^-2
delta from formula: 0.12893 V
Poisson solution: bias (V), C (nF/cm^2), 1/C^2 (cm^4/nF^2), eps/C (nm)
  -0.00  46.823  4.5613e-04  226.92
  1.00  24.761  1.6310e-03  429.10
  2.00  18.878  2.8059e-03  562.81
  3.00  15.850  3.9807e-03  670.37
  4.00  13.927  5.1556e-03  762.90
Fitted intercept V0: 0.38824 V
Donor density from slope: 1.00000e+16 cm^-3
Apparent built-in potential V0 + kT/q: 0.4141 V
Apparent barrier: 0.6211 eV
Error of built-in potential, Poisson solution: -0.12893 V
Relative error of built-in potential: -23.7 %
Error without layer (control): -6.4e-14 V
Thickness (nm), error from Poisson (V), error from formula (V)
  10  -0.01433  -0.01433
  20  -0.05730  -0.05730
  30  -0.12893  -0.12893
  40  -0.22920  -0.22920
Exponential layer, decay length 21.21 nm: error -0.12893 V
Error at 400 K: -0.12893 V
Layer of 100 nm, fit 2 to 5 V: error -1.4325 V
  its apparent built-in potential: -0.8895 V
Nominal bias at which edge passes the 30 nm layer: -0.381 V
Deviation of 1/C^2 from line at 0 V: 0.0003 %
Deviation at -0.36 V (forward): 79 %
Surface field at 0 V: 0.120 MV/cm
Surface field at 4 V: 0.201 MV/cm
Image lowering at 0 V, with layer: 38.0 meV
Image lowering at 0 V, no layer: 21.8 meV
Tunnelling energy E00 if layer doping filled the barrier, mass 0.2 m_e: 5.36 meV; E0/kT - 1: 1.43 %
Tunnelling energy E00 if layer doping filled the barrier, mass 1.0 m_e: 2.40 meV; E0/kT - 1: 0.29 %
Impact-ionization integral at 4 V (rough): 1.6e-03
Degeneracy shift of bulk Fermi level: 0.0030 meV
Ionized donor fraction in bulk (rough): 0.9962
Fermi-level shift from it: 0.098 meV
Interface holes over layer donors (rough): 6.1e-05
Excess donors in a square of side w(0 V): 294
Spread of delta on that scale from excess-donor number alone: 7.5 mV
ALL CHECKS PASSED
```
